# Why an implicit electrolyte makes a charged periodic slab well defined: verification in Python

```python
# Result under test: with a linearised Poisson-Boltzmann electrolyte,
#   Aop phi = -div(eps grad phi) + eps_b kappa^2 s phi = 4 pi rho   (Hartree atomic units)
# is positive definite on periodic functions, so a charged periodic slab has finite energy, the ions
# carry charge -Q, phi = 0 in the bulk electrolyte, and mu = dA/dN is cell independent.
# s: cavity function, eps = 1+(eps_b-1)s, kappa: inverse Debye length, L: period, half = L/2,
# sigma: charge per area, a: jellium half width, zs: cavity position, d = half-zs, psi^2 = n,
# A: free energy per face, Omega = A - mu N, C = dN/dmu: capacitance per face.
import numpy as np
from scipy import constants as sc
from scipy.special import erfc
from scipy.linalg import cho_factor, cho_solve, eigvalsh, LinAlgError
from scipy.integrate import solve_bvp, simpson, cumulative_trapezoid
from scipy.optimize import minimize_scalar

pi = np.pi
a0 = sc.physical_constants['Bohr radius'][0]
Eh = sc.physical_constants['Hartree energy'][0]
eV = Eh/sc.e
uF = sc.e**2/(Eh*a0**2)*100      # a.u. of capacitance/area -> uF/cm^2
uC = sc.e/a0**2*100              # e/bohr^2 -> uC/cm^2
eb, T, rs, lam, a, gap, w = 80.0, 300.0, 3.0, 1.0, 12.0, 5.0, 0.5
kT = sc.k*T/Eh
conc = lambda molar: molar*1e3*sc.N_A*a0**3
kap = lambda molar: np.sqrt(8*pi*conc(molar)/(eb*kT))
k1, k2 = kap(1.0), kap(0.1)
coth = lambda x: 1/np.tanh(x)
def out(label, val, unit): print(f"{label}: {val:.6g} {unit}")
print(f"eps_b={eb}, T={T} K, rs={rs} bohr, lambda={lam}, a={a} bohr, gap={gap} bohr, w={w} bohr")
out("kT", kT, "Ha"); out("c0 (1 M)", conc(1.0), "bohr^-3")
out("Debye length 1 M", 1/k1, "bohr"); out("Debye length 1 M", a0/k1*1e10, "angstrom")
out("Debye length 0.1 M", 1/k2, "bohr")

# ---- ion response from direct minimisation of the ideal-gas grand energy
assert abs(np.sqrt(2e3*sc.N_A*sc.e**2/(eb*sc.epsilon_0*sc.k*T))*a0/k1-1) < 1e-7
u = 0.05
res = [minimize_scalar(lambda x, q=q: x*np.log(x)-x+1+q*x*u, bounds=(0.5, 2), method='bounded',
                       options={'xatol': 1e-12}) for q in (1, -1)]
assert abs(conc(1)*(res[0].x-res[1].x)/(-eb*k1**2*u*kT/(4*pi))-1) < 1e-3     # O(u^2/6)
assert abs(conc(1)*kT*(res[0].fun+res[1].fun)/(-eb*k1**2*(u*kT)**2/(8*pi))-1) < 1e-3

# ---- charged sheet in a uniform medium: explicit G sums against closed forms
sg = 1e-3
out("sheet charge", sg, "e/bohr^2")
m = np.arange(1, 2000001)
for L in (40.0, 80.0):
    G = 2*pi*m/L
    for zz in (0.0, L/4):
        num = 4*pi*sg/(eb*L)*(1/k1**2+2*np.sum(np.cos(G*zz)/(G**2+k1**2)))
        assert abs(num/(2*pi*sg/(eb*k1)*np.cosh(k1*(L/2-zz))/np.sinh(k1*L/2))-1) < 1e-5
    Es = 0.5*sg**2*4*pi/(eb*L)*(1/k1**2+2*np.sum(1/(G**2+k1**2)))
    Eb = 0.5*sg**2*4*pi/(eb*L)*2*np.sum(1/G**2)
    assert abs(Es/(pi*sg**2*coth(k1*L/2)/(eb*k1))-1) < 1e-5
    assert abs(Eb/(pi*sg**2*L/(6*eb))-1) < 1e-5
    print(f"L={L:.0f} bohr: E screened {Es:.6e}, E background {Eb:.6e} Ha/bohr^2")
out("isolated screened sheet energy", pi*sg**2/(eb*k1), "Ha/bohr^2")

# ---- corrugated 2D cavity: spectrum, solvability, small-kappa law
nx, nz, hh = 16, 60, 0.5
X2, Z2 = np.meshgrid(np.arange(nx)*hh, (np.arange(nz)-nz/2)*hh, indexing='ij')
s2 = lambda x, z: 0.5*erfc((5+1.5*np.cos(2*pi*x/(nx*hh))-np.abs(z))/np.sqrt(2))
idx = np.arange(nx*nz).reshape(nx, nz); A0 = np.zeros((nx*nz, nx*nz))
for ax, (dx, dz) in enumerate(((hh/2, 0), (0, hh/2))):
    i, j = idx.ravel(), np.roll(idx, -1, axis=ax).ravel()
    wf = (1+(eb-1)*s2(X2+dx, Z2+dz)).ravel()/hh**2
    A0[i, i] += wf; A0[j, j] += wf; A0[i, j] -= wf; A0[j, i] -= wf
sv = s2(X2, Z2).ravel()
low = lambda k: eigvalsh(A0+np.diag(eb*k*k*sv), subset_by_index=[0, 0])[0]
rho2 = np.exp(-((X2-3)**2+(Z2-1)**2)/2).ravel()
B = 4*pi*np.stack([rho2, rho2-rho2.mean()], axis=1)
rn = np.linalg.norm(A0@np.linalg.lstsq(A0, B, rcond=1e-10)[0]-B, axis=0)
assert abs(low(0.0)) < 1e-9 and rn[1] < 1e-7
assert abs(rn[0]/(B[:, 0].sum()/np.sqrt(nx*nz))-1) < 1e-7
l1 = low(k1); assert 1e-3 < l1 <= eb*k1**2*sv.mean()
ks = k1/1000; r1 = low(ks)/(eb*ks**2*sv.mean())
E2 = 0.5*hh**2*rho2@np.linalg.solve(A0+np.diag(eb*ks**2*sv), 4*pi*rho2)
r2 = E2/(2*pi*(hh**2*rho2.sum())**2/(eb*ks**2*hh**2*sv.sum()))
assert abs(r1-1) < 1e-3 and abs(r2-1) < 1e-3
print(f"2D cavity 1 M: lambda_min {l1:.5f}, bound {eb*k1**2*sv.mean():.5f} bohr^-2, mean s {sv.mean():.4f}")
print(f"2D cavity kappa/1000: lambda ratio {r1:.6f}, energy ratio {r2:.6f} (dimensionless)")

# ---- 1D machinery on the symmetric half cell
CF, CX, n0 = 0.3*(3*pi*pi)**(2/3), 0.75*(3/pi)**(1/3), 3/(4*pi*rs**3)
step = lambda z, z0: 0.5*erfc((z0-z)/(w*np.sqrt(2)))
def stiff(wf, h):
    M = len(wf)+1; A = np.zeros((M, M)); i = np.arange(M-1)
    A[i, i] += wf; A[i+1, i+1] += wf; A[i, i+1] -= wf; A[i+1, i] -= wf
    return A/h**2
def build(half, k, h=0.1, aa=a, pocket=None):
    M = int(round(half/h)); z = (np.arange(M)+0.5)*h; zf = np.arange(1, M)*h
    s = lambda x: step(x, aa+gap)*(1 if pocket is None else 1-step(x, pocket))
    A = stiff(1+(eb-1)*s(zf), h)
    if k > 0: K = np.linalg.inv(A+np.diag(eb*k*k*s(z)))
    else: K = np.linalg.inv(A+1/M)-1/M          # G = 0 dropped: zero-mean potential
    return dict(z=z, h=h, K=2*pi*(K+K.T), T=stiff(np.ones(M-1), h), npl=n0*(z < aa), N0=n0*aa)
def freeA(S, p):
    n = p*p; r = S['npl']-n
    return S['h']*(0.5*lam*p@S['T']@p+np.sum(CF*n**(5/3)-CX*n**(4/3))+0.5*r@S['K']@r)
def grad(S, p, mu, hess=False):
    n = p*p; v = 5/3*CF*n**(2/3)-4/3*CX*n**(1/3)-S['K']@(S['npl']-n)-mu
    g = lam*S['T']@p+2*p*v
    if not hess: return g
    dg = 2*v+4*(10/9*CF*n**(2/3)-4/9*CX*n**(1/3))
    return g, lam*S['T']+np.diag(dg)+4*p[:, None]*S['K']*p[None, :]
num_e = lambda S, p: S['h']*p@p
def grand(S, mu, p):                              # minimise Omega at fixed mu
    W = lambda q: freeA(S, q)-mu*num_e(S, q)
    for _ in range(150):
        g, H = grad(S, p, mu, True)
        if np.abs(g).max() < 1e-11: return p
        sh = 0.0
        while True:
            try:
                c = cho_factor(H+sh*np.eye(len(p))); break
            except LinAlgError:
                sh = max(4*sh, 1e-3)
        d = -cho_solve(c, g); t = 1.0; W0 = W(p)
        while W(np.abs(p+t*d)) > W0+1e-14 and t > 1e-6: t /= 2
        p = np.abs(p+t*d)
    raise RuntimeError("grand solver did not converge")
def canon(S, N, p):                               # stationary A at fixed N, multiplier mu
    mu = p@grad(S, p, 0.0)/(2*p@p)
    R = lambda q, x: np.append(grad(S, q, x), N/S['h']-q@q)
    for _ in range(60):
        r = R(p, mu)
        if np.abs(r).max() < 1e-11: return p, mu
        H = grad(S, p, mu, True)[1]
        J = np.block([[H, -2*p[:, None]], [-2*p[None, :], np.zeros((1, 1))]])
        d = -np.linalg.solve(J, r); t = 1.0
        while np.linalg.norm(R(np.abs(p+t*d[:-1]), mu+t*d[-1])) > np.linalg.norm(r) and t > 1e-4: t /= 2
        p, mu = np.abs(p+t*d[:-1]), mu+t*d[-1]
    raise RuntimeError("canonical solver did not converge")
guess = lambda S, aa: np.sqrt(n0/(1+np.exp((S['z']-aa)/0.7)))
half, zs = 57.0, a+gap; d0 = half-zs
S = build(half, k1)

# ---- neutrality from a non-conservative collocation solve; vacuum pocket potential
gch = lambda z: 2/(np.sqrt(2*pi)*2)*np.exp(-z*z/8)          # unit charge on the half cell
def rhs(z, y):
    de = (eb-1)*np.exp(-(z-zs)**2/(2*w*w))/(w*np.sqrt(2*pi))
    return np.vstack([y[1], (eb*k1**2*step(z, zs)*y[0]-4*pi*gch(z)-de*y[1])/(1+(eb-1)*step(z, zs))])
zb = np.linspace(0, half, 1201)
sol = solve_bvp(rhs, lambda ya, yb: np.array([ya[1], yb[1]]), zb, np.zeros((2, zb.size)),
                tol=1e-7, max_nodes=60000)
zq = np.linspace(0, half, 40001)
qion = simpson(-eb*k1**2*step(zq, zs)*sol.sol(zq)[0]/(4*pi), x=zq)
assert sol.success and abs(qion+1) < 1e-5
assert abs((S['K']@gch(S['z']))[0]/sol.sol(S['z'][0])[0]-1) < 1e-3
out("ion charge / solute charge", qion, "(dimensionless)")
Sp = build(67.0, k1, pocket=half)
pp, pf = sg*(Sp['K']@gch(Sp['z']))[-1], 4*pi*sg/(eb*k1*np.sinh(k1*d0))
assert abs(pp/pf-1) < 0.05                                    # smooth edges: O(kappa^2 w^2)
print(f"vacuum pocket phi (1e-3 e/bohr^2 per face): grid {pp:.4e}, formula {pf:.4e} Ha/e")

# ---- jellium slab: point of zero charge and its invariance
p0, mu0 = canon(S, S['N0'], grand(S, -0.15, guess(S, a)))
print(f"n0 {n0:.6f} bohr^-3, L {2*half:.0f} bohr, d {d0:.0f} bohr, kappa d {k1*d0:.4f}, N0 {S['N0']:.6f} bohr^-2")
print(f"mu_PZC: {mu0:.6f} Ha = {mu0*eV:.4f} eV")
St = build(half, k1, aa=16.0); mut = canon(St, St['N0'], grand(St, mu0, guess(St, 16.0)))[1]
Sc = build(half, k2); pc, muc = canon(Sc, Sc['N0'], p0)
Sf = build(47.0, k1, h=0.05); muf = canon(Sf, Sf['N0'], np.interp(Sf['z'], S['z'], p0))[1]
assert abs(mut-mu0) < 1e-4 and abs(muc-mu0) < 1e-4 and abs(muf-mu0) < 5e-4
out("mu_PZC change, a=16 bohr", (mut-mu0)*eV, "eV")
out("mu_PZC change, 0.1 M", (muc-mu0)*eV, "eV")
out("mu_PZC change, grid 0.1 -> 0.05 bohr", (muf-mu0)*eV, "eV")
Ih = S['h']*np.sum(S['K']@(S['npl']-p0**2))
out("integral of phi over half cell at PZC", Ih, "Ha bohr/e")
for hf in (37.0, 57.0):
    Sd = build(hf, 0.0); pd, mud = canon(Sd, Sd['N0'], p0[:len(Sd['z'])])
    far = (Sd['K']@(Sd['npl']-pd**2))[-1]
    assert abs(mud-(mu0+Ih/hf)) < 1e-4 and abs(mud+far-mu0) < 1e-4
    print(f"no ions, G=0 dropped, L={2*hf:.0f} bohr: mu {mud*eV:.4f} eV, predicted {(mu0+Ih/hf)*eV:.4f} eV")

# ---- capacitance and the series formula
dm = 5e-4
def capac(Sx, mu, p):
    u1, u2 = grand(Sx, mu+dm, p), grand(Sx, mu-dm, p)
    dN = num_e(Sx, u1)-num_e(Sx, u2)
    dW = freeA(Sx, u1)-(mu+dm)*num_e(Sx, u1)-freeA(Sx, u2)+(mu-dm)*num_e(Sx, u2)
    return dN/(2*dm), (u1*u1-u2*u2)*Sx['h']/dN, dW/(2*dm)
C0, wt, dW0 = capac(S, mu0, p0); Cc = capac(Sc, muc, pc)[0]
Xz = cumulative_trapezoid(1/(1+(eb-1)*step(zq, zs)), zq, initial=0)
Xs, Xm = Xz[-1]-d0/eb, wt@np.interp(S['z'], zq, Xz)
tg = 4*pi*(Xs-Xm); td, td2 = [4*pi*coth(k*d0)/(eb*k) for k in (k1, k2)]
assert abs(dW0+S['N0']) < 1e-6 and C0 > 0
assert abs((tg+td)*C0-1) < 0.01 and abs((1/Cc-1/C0)/(td2-td)-1) < 0.02
out("excess-charge centroid outside edge", wt@S['z']-a, "bohr")
print(f"X_s - a {Xs-a:.4f} bohr, <X> - a {Xm-a:.4f} bohr")
print(f"1/C terms: gap {tg:.4f}, diffuse 1 M {td:.4f}, diffuse 0.1 M {td2:.4f} bohr")
print(f"1/C at PZC 1 M: numerical {1/C0:.4f}, series {tg+td:.4f} bohr")
print(f"1/C(0.1 M)-1/C(1 M): numerical {1/Cc-1/C0:.4f}, formula {td2-td:.4f} bohr")
print(f"C at PZC: 1 M {C0*uF:.3f}, 0.1 M {Cc*uF:.3f} uF/cm^2")

# ---- charged state at U = U_PZC + 0.5 V
mu1 = mu0-0.5/eV; p1 = grand(S, mu1, p0); N1 = num_e(S, p1); sig = S['N0']-N1
AN = lambda N: freeA(S, canon(S, N, p1)[0])
dA = (AN(N1+1e-5)-AN(N1-1e-5))/2e-5
d2A = (AN(N1+1e-4)-2*freeA(S, p1)+AN(N1-1e-4))/1e-8
C1, _, dW1 = capac(S, mu1, p1)
assert abs(dA-mu1) < 1e-6 and abs(d2A*C1-1) < 5e-3 and abs(dW1+N1) < 1e-6
assert abs(canon(S, N1, p0)[1]-mu1) < 1e-8
print(f"mu set {mu1:.6f} Ha = {mu1*eV:.4f} eV, dA/dN {dA:.6f} Ha")
print(f"sigma per face {sig:.5e} e/bohr^2 = {sig*uC:.3f} uC/cm^2")
print(f"N {N1:.6f}, -dOmega/dmu {-dW1:.6f} bohr^-2")
print(f"d2A/dN2 {d2A:.4f}, 1/C {1/C1:.4f} bohr, C {C1*uF:.3f} uF/cm^2")
out("phi at cell boundary", (S['K']@(S['npl']-p1**2))[-1], "Ha/e")
Ss = build(27.0, k1); mus = canon(Ss, N1, p1[:len(Ss['z'])])[1]
pred = -4*pi*sig/(eb*k1)*(coth(k1*(27-zs))-coth(k1*d0))
assert abs((mus-mu1)/pred-1) < 0.05
print(f"mu(L=54)-mu(L=114 bohr) at fixed sigma: {(mus-mu1)*eV:.4e}, formula {pred*eV:.4e} eV")

# ---- linearisation error at a sharp ionic edge: nonlinear diffuse layer against the Grahame relation
# (not the error for the slab above: through its smooth cavity edge, w = 0.5 bohr, nonlinear
# Boltzmann ions would enter the slab, because exp(|phi|/kT) there outweighs the small tail of s)
ul = 4*pi*sig/(eb*k1*kT); xb = np.linspace(0, k1*d0, 200)
nl = solve_bvp(lambda x, y: np.vstack([y[1], np.sinh(y[0])]),
               lambda ya, yb: np.array([ya[1]+ul, yb[1]]), xb,
               np.vstack([ul*np.exp(-xb), -ul*np.exp(-xb)]), tol=1e-8, max_nodes=20000)
assert nl.success and abs(nl.sol(0)[0]/(2*np.arcsinh(ul/2))-1) < 1e-5
print(f"diffuse drop: linear {ul:.4f}, nonlinear {nl.sol(0)[0]:.4f} kT/e")
out("linearisation error of the drop, sharp ionic edge", (ul-nl.sol(0)[0])*kT*eV*1e3, "mV")
print("checks complete")
```

It prints:

```
eps_b=80.0, T=300.0 K, rs=3.0 bohr, lambda=1.0, a=12.0 bohr, gap=5.0 bohr, w=0.5 bohr
kT: 0.000950043 Ha
c0 (1 M): 8.92389e-05 bohr^-3
Debye length 1 M: 5.8213 bohr
Debye length 1 M: 3.0805 angstrom
Debye length 0.1 M: 18.4086 bohr
sheet charge: 0.001 e/bohr^2
L=40 bohr: E screened 2.290763e-07, E background 2.617993e-07 Ha/bohr^2
L=80 bohr: E screened 2.286021e-07, E background 5.235986e-07 Ha/bohr^2
isolated screened sheet energy: 2.28602e-07 Ha/bohr^2
2D cavity 1 M: lambda_min 0.33800, bound 1.57383 bohr^-2, mean s 0.6667
2D cavity kappa/1000: lambda ratio 0.999999, energy ratio 1.000029 (dimensionless)
ion charge / solute charge: -1 (dimensionless)
vacuum pocket phi (1e-3 e/bohr^2 per face): grid 1.8490e-06, formula 1.8967e-06 Ha/e
n0 0.008842 bohr^-3, L 114 bohr, d 40 bohr, kappa d 6.8713, N0 0.106103 bohr^-2
mu_PZC: -0.120957 Ha = -3.2914 eV
mu_PZC change, a=16 bohr: -2.41367e-07 eV
mu_PZC change, 0.1 M: -0.000123965 eV
mu_PZC change, grid 0.1 -> 0.05 bohr: 1.89155e-05 eV
integral of phi over half cell at PZC: 1.61979 Ha bohr/e
no ions, G=0 dropped, L=74 bohr: mu -2.1002 eV, predicted -2.1001 eV
no ions, G=0 dropped, L=114 bohr: mu -2.5182 eV, predicted -2.5181 eV
excess-charge centroid outside edge: 1.9488 bohr
X_s - a 3.9278 bohr, <X> - a 1.7291 bohr
1/C terms: gap 27.6301, diffuse 1 M 0.9144, diffuse 0.1 M 2.9675 bohr
1/C at PZC 1 M: numerical 28.5173, series 28.5445 bohr
1/C(0.1 M)-1/C(1 M): numerical 2.0707, formula 2.0531 bohr
C at PZC: 1 M 7.373, 0.1 M 6.874 uF/cm^2
mu set -0.139331 Ha = -3.7914 eV, dA/dN -0.139331 Ha
sigma per face 6.03375e-04 e/bohr^2 = 3.452 uC/cm^2
N 0.105500, -dOmega/dmu 0.105500 bohr^-2
d2A/dN2 32.3377, 1/C 32.3383 bohr, C 6.502 uF/cm^2
phi at cell boundary: 1.12427e-06 Ha/e
mu(L=54)-mu(L=114 bohr) at fixed sigma: -1.0298e-03, formula -9.9913e-04 eV
diffuse drop: linear 0.5807, nonlinear 0.5729 kT/e
linearisation error of the drop, sharp ionic edge: 0.203321 mV
checks complete
```
